\section*{Photon-assisted tunnelling: small-signal conductance and quantum responsivity}

\section{Premises and conventions}

A tunnel junction joins electrodes $L$ and $R$. The elementary charge is $e>0$. A positive voltage $V(t)$ raises the energy of every electron in $L$ by $eV(t)$ relative to $R$. The current $I$ is counted positive when electrons pass from $L$ to $R$. The Hamiltonian is
\begin{equation}
H(t)=H_L+H_R+eV(t)N_L+A+A^\dagger ,\qquad
A=\sum_{l,r}T_{rl}\,c_r^\dagger c_l ,
\label{eq:H}
\end{equation}
where $N_L,N_R$ are the electron numbers and $A$ moves one electron from $L$ to $R$. The premises are:
\begin{enumerate}
\item $H_L$ and $H_R$ include the interactions within each electrode and conserve $N_L$ and $N_R$.
\item Tunnelling starts in the remote past from a state that is stationary under $H_L+H_R$ and diagonal in $N_L$ and $N_R$. Hence $\langle A\rangle=0$ and $\langle A(t)A(t')\rangle=0$. For superconducting electrodes this leaves the pair current out of the model.
\item The current is computed to second order in $T_{rl}$.
\item The voltage is imposed:
\begin{equation}
V(t)=V_0+V_1\cos\omega t ,\qquad V_1>0,\ \omega>0 .
\label{eq:V}
\end{equation}
\item The correlation function $K(\tau)$ defined below is absolutely integrable.
\end{enumerate}
The capacitive current $C\,dV/dt$ is not included in $I$. It has zero mean over a period, and so has $V\,dV/dt=\tfrac12\,d(V^2)/dt$. It therefore changes neither the dc current nor the mean absorbed power.

Two abbreviations are used throughout:
\begin{equation}
v=\frac{\hbar\omega}{e},\qquad \alpha=\frac{eV_1}{\hbar\omega}=\frac{V_1}{v}.
\label{eq:abbr}
\end{equation}

\section{Tunnel current for any imposed voltage}

Since $A$ raises $N_R$ by one and lowers $N_L$ by one,
\begin{equation}
[N_R,A]=A,\qquad [N_L,A]=-A .
\label{eq:comm}
\end{equation}
The Heisenberg equation for $N_R$ then gives the particle current operator
\begin{equation}
J=\frac{i}{\hbar}[H,N_R]=-\frac{i}{\hbar}\,(A-A^\dagger),\qquad I=e\langle J\rangle .
\label{eq:J}
\end{equation}

Go to the interaction picture with respect to $H_L+H_R+eV(t)N_L$. The three terms commute, so the voltage contributes a separate factor. By \eqref{eq:comm}, $e^{i\varphi N_L}Ae^{-i\varphi N_L}=e^{-i\varphi}A$, and $A$ becomes
\begin{equation}
\tilde A(t)=e^{-i\varphi(t)}A(t),\qquad \frac{d\varphi}{dt}=\frac{eV(t)}{\hbar},
\label{eq:phase}
\end{equation}
where $A(t)$ evolves under $H_L+H_R$ alone. The zeroth-order current vanishes because $\langle A\rangle=0$. First-order response of $J$ to $A+A^\dagger$ gives the current to second order in $T_{rl}$:
\begin{equation}
\langle J\rangle(t)=-\frac{i}{\hbar}\int_{-\infty}^{t}\!dt'\,
\big\langle[\tilde J(t),\tilde A(t')+\tilde A^\dagger(t')]\big\rangle .
\label{eq:kubo}
\end{equation}
Insert \eqref{eq:J} and drop the averages with two $A$ or two $A^\dagger$, which vanish by premise 2:
\begin{equation}
\langle J\rangle(t)=-\frac{1}{\hbar^2}\int_{-\infty}^{t}\!dt'\,
\Big\{\big\langle[\tilde A(t),\tilde A^\dagger(t')]\big\rangle
-\big\langle[\tilde A^\dagger(t),\tilde A(t')]\big\rangle\Big\}.
\label{eq:two}
\end{equation}
From $[X,Y]^\dagger=[Y^\dagger,X^\dagger]$, the second term with its minus sign is the complex conjugate of the first. The brace is thus twice a real part. Define
\begin{equation}
K(\tau)=\big\langle[A^\dagger(0),A(\tau)]\big\rangle .
\label{eq:K}
\end{equation}
Stationarity gives $\langle[A^\dagger(t'),A(t)]\rangle=K(t-t')$. With $\tau=t-t'$,
\begin{equation}
I(t)=\frac{2e}{\hbar^2}\,\mathrm{Re}\int_0^\infty\!d\tau\,
e^{-i[\varphi(t)-\varphi(t-\tau)]}\,K(\tau).
\label{eq:It}
\end{equation}

\section{The static characteristic}

For constant $V$ the phase difference is $eV\tau/\hbar$. Define the complex function
\begin{equation}
j(V)=\frac{2e}{\hbar^2}\int_0^\infty\!d\tau\,e^{-ieV\tau/\hbar}K(\tau)
= I(V)+iQ(V).
\label{eq:j}
\end{equation}
By \eqref{eq:It} its real part $I(V)$ is the static current--voltage curve. Premise 5 makes $j$ continuous and bounded, so there is a constant $M$ with $|I(V)|\le M$. Everything below that concerns dc current and absorbed power is expressed through $I(V)$.

\section{Monochromatic drive}

For the voltage \eqref{eq:V}, the phase is
\begin{equation}
\varphi(t)=\frac{eV_0t}{\hbar}+\alpha\sin\omega t .
\end{equation}
An added constant would cancel in \eqref{eq:It}. Use the Jacobi--Anger expansion
\begin{equation}
e^{-i\alpha\sin\theta}=\sum_{n=-\infty}^{\infty}J_n(\alpha)\,e^{-in\theta}
\label{eq:JA}
\end{equation}
for the factor at $t$, and its complex conjugate for the factor at $t-\tau$:
\begin{equation}
e^{-i[\varphi(t)-\varphi(t-\tau)]}
=\sum_{n,m}J_n(\alpha)J_m(\alpha)\,e^{i(m-n)\omega t}\,
e^{-i(eV_0+m\hbar\omega)\tau/\hbar}.
\end{equation}
The double series converges absolutely and $K$ is absolutely integrable, so the integral may be taken term by term:
\begin{equation}
I(t)=\mathrm{Re}\sum_{n,m}J_n(\alpha)J_m(\alpha)\,e^{i(m-n)\omega t}\,j(V_0+mv).
\label{eq:series}
\end{equation}

\paragraph{Mean current.} The terms with $m=n$ give
\begin{equation}
I_{\rm dc}=\sum_{n}J_n^2(\alpha)\,I(V_0+nv).
\label{eq:dc}
\end{equation}

\paragraph{In-phase current.} The terms with $m-n=\pm1$ oscillate at $\omega$. The coefficient of $\cos\omega t$ in their real part contains $I$, and that of $\sin\omega t$ contains $Q$. The former is
\begin{equation}
I_{c}=\sum_m J_m(J_{m-1}+J_{m+1})\,I(V_0+mv)
=\frac{2}{\alpha}\sum_m m\,J_m^2(\alpha)\,I(V_0+mv),
\label{eq:Ic}
\end{equation}
by the recurrence $J_{m-1}+J_{m+1}=(2m/\alpha)J_m$.

\paragraph{Absorbed power.} The mean of $V_1\cos\omega t\;I(t)$ is $V_1I_c/2$. Since $V_1/\alpha=v$,
\begin{equation}
P=v\sum_m m\,J_m^2(\alpha)\,I(V_0+mv)
=\sum_m m\hbar\omega\;\frac{J_m^2(\alpha)\,I(V_0+mv)}{e}.
\label{eq:P}
\end{equation}
This is the power delivered by the alternating source. The dc source delivers $V_0I_{\rm dc}$ separately.

\section{Small signal}

Let $\alpha\to0$ at fixed $v$. The power series of the Bessel functions give
\begin{equation}
J_0^2=1-\frac{\alpha^2}{2}+O(\alpha^4),\qquad
J_{\pm1}^2=\frac{\alpha^2}{4}+O(\alpha^4).
\label{eq:small}
\end{equation}
For the other terms use $|J_n(\alpha)|\le(\alpha/2)^{|n|}/|n|!$. Together with $|I|\le M$ it bounds the sum over $|n|\ge2$ by a constant times $\alpha^4$, both in \eqref{eq:dc} and in \eqref{eq:P}. Write
\begin{equation}
I_0=I(V_0),\qquad I_\pm=I(V_0\pm v).
\end{equation}
The change of dc current at fixed $V_0$ and the absorbed power are then
\begin{align}
\Delta I&=I_{\rm dc}-I_0=\frac{\alpha^2}{4}\,(I_+-2I_0+I_-)+O(\alpha^4),
\label{eq:dI}\\
P&=\frac{\alpha^2 v}{4}\,(I_+-I_-)+O(\alpha^4).
\label{eq:Psmall}
\end{align}

The small-signal conductance is the limit of $I_c/V_1=2P/V_1^2$. With $V_1=\alpha v$,
\begin{equation}
\boxed{\,G(\omega)=\frac{I(V_0+v)-I(V_0-v)}{2v}\,}
\label{eq:G}
\end{equation}
It is the slope of the chord of the static curve between $V_0-v$ and $V_0+v$.

The current responsivity is the limit of $\Delta I/P$, referred to absorbed power. For $I_+\ne I_-$ the common factor $\alpha^2/4$ cancels:
\begin{equation}
\boxed{\,\mathcal R=\frac{e}{\hbar\omega}\;
\frac{I(V_0+v)-2I(V_0)+I(V_0-v)}{I(V_0+v)-I(V_0-v)}\,}
\label{eq:R}
\end{equation}

\section{Bound and limits}

\paragraph{Bound.} Introduce the two current increments
\begin{equation}
D_+=I_+-I_0,\qquad D_-=I_0-I_- .
\end{equation}
Then \eqref{eq:R} reads
\begin{equation}
\eta\equiv\frac{\hbar\omega}{e}\,\mathcal R=\frac{D_+-D_-}{D_++D_-}.
\label{eq:eta}
\end{equation}
Here $\eta$ is the number of extra electrons, $\Delta I/e$ per unit time, divided by the number of absorbed photons, $P/\hbar\omega$ per unit time. If $I(V)$ does not decrease between $V_0-v$ and $V_0+v$, both increments are non-negative. With $D_++D_->0$ it follows that
\begin{equation}
|\mathcal R|\le\frac{e}{\hbar\omega}.
\label{eq:bound}
\end{equation}

\paragraph{Quantum limit.} From \eqref{eq:eta}, $\eta\to1$ when $D_-/D_+\to0$: the current rises much more between $V_0$ and $V_0+v$ than between $V_0-v$ and $V_0$. A sharp onset shows this. Take
\begin{equation}
I(V)=0\ \ (|V|<V_g),\qquad I(V)=V/R_N\ \ (|V|>V_g),\qquad v<V_g ,
\label{eq:step}
\end{equation}
over the voltages sampled, as the limit of steep continuous curves. No sampled voltage shall lie on the step itself. Three bias ranges follow.
\begin{itemize}
\item $0\le V_0<V_g-v$: all three currents vanish. Then $G=0$, and $\mathcal R$ is undefined.
\item $V_g-v<V_0<V_g$: $I_0=I_-=0$ and $I_+>0$. Then
\begin{equation}
\mathcal R=\frac{e}{\hbar\omega},\qquad G=\frac{V_0+v}{2vR_N}.
\end{equation}
Each absorbed photon adds one electron to the current.
\item $V_g<V_0<V_g+v$: $I_-=0$, $D_+=v/R_N$ and $D_-=V_0/R_N$. Then
\begin{equation}
\mathcal R=\frac{e}{\hbar\omega}\,\frac{v-V_0}{v+V_0}<0 ,
\end{equation}
because $V_0>V_g>v$. The signal lowers the dc current.
\end{itemize}

\paragraph{Classical limit.} Let $I$ be twice continuously differentiable near $V_0$, with $I'(V_0)\ne0$. As $v\to0$, Taylor's theorem gives
\begin{equation}
I_+-2I_0+I_-=v^2I''(V_0)+o(v^2),\qquad I_+-I_-=2vI'(V_0)+o(v).
\end{equation}
Equations \eqref{eq:G} and \eqref{eq:R} become
\begin{equation}
G\to I'(V_0),\qquad \mathcal R\to\frac{I''(V_0)}{2I'(V_0)} .
\label{eq:class}
\end{equation}
The same ratio follows if the current is taken to follow the static curve at each instant. Expanding $I(V_0+V_1\cos\omega t)$ to order $V_1^2$ and averaging gives $\Delta I=V_1^2I''/4$ and $P=V_1^2I'/2$.

\section{Illustration: SIS direct detector}

A niobium superconductor--insulator--superconductor (SIS) direct detector at 100 GHz is represented by a model junction. Its static curve is assumed to be
\begin{equation}
I(V)=\frac{V}{R_s}+\frac{V}{R_N}\,\frac{(V/V_g)^p}{1+(V/V_g)^p}
\label{eq:model}
\end{equation}
for $V_0-6v\le V\le V_0+6v$. The assumed parameters are the gap voltage $V_g=$ 2.8 mV, the resistance $R_N=$ 50 $\Omega$, the leakage resistance $R_s=$ 1000 $\Omega$ and the exponent $p=$ 100. The results are those of this model. Both terms of \eqref{eq:model} increase for $V>0$, so the bound \eqref{eq:bound} applies when $V_0>v$.

\paragraph{Voltages.} The photon voltage is $v=\hbar\omega/e=$ 0.414 mV. The onset is spread over a voltage of order $V_g/p=$ 0.0280 mV, which is smaller than $v$. The bias is set to $V_0=$ 2.6 mV. Then $V_0$ lies below $V_g$, and $V_0+v=$ 3.01 mV lies above it.

\paragraph{Currents.} Equation \eqref{eq:model} gives

\begin{center}
\begin{tabular}{lcc}
 & voltage (mV) & current ($\mu$A)\\ \hline
$I_-$ & 2.19 & 2.19\\
$I_0$ & 2.6 & 2.63\\
$I_+$ & 3.01 & 63.2
\end{tabular}
\end{center}

\paragraph{Conductance.} From \eqref{eq:G}, $1/G=$ 13.5 $\Omega$, which is less than $R_N$.

\paragraph{Responsivity.} From \eqref{eq:eta} and \eqref{eq:R},
$\eta=$ 0.985 and $\mathcal R=$ 2383 A/W. The quantum limit is $e/\hbar\omega=$ 2418 A/W.

The derivative formula \eqref{eq:class}, evaluated at the same bias, would give 1.06 × 10⁴ A/W. This exceeds $e/\hbar\omega$ and so violates \eqref{eq:bound}. At this bias and frequency the finite differences in \eqref{eq:R} cannot be replaced by derivatives.

\paragraph{Signal.} For an absorbed power of 10 pW, the dc current rises by $\Delta I=\mathcal RP=$ 23.8 nA. By \eqref{eq:G} the voltage amplitude is $V_1=\sqrt{2P/G}=$ 0.0165 mV, so that $\alpha=$ 0.0398. With this $\alpha$, the series \eqref{eq:dc} and \eqref{eq:P}, summed from $n=-6$ to $6$, give $\Delta I/P=$ 2382 A/W. This agrees with the small-signal value to better than one part in a thousand.